Working notes: when does a pumped oscillator ring hold a binary pattern?

I describe N oscillators by their slow phases φ_i and take this model as the premise:

φ_i' = −K Σ_j J_ij sin(φ_i − φ_j) − Ks sin(2φ_i).

Here K > 0 is the coupling rate, J is real, symmetric and dimensionless with J_ii = 0, and Ks ≥ 0 is the strength of a pump at twice the oscillation frequency. All oscillators have the same free frequency, equal to half the pump frequency, and φ_i is measured in the frame rotating at that frequency. Amplitudes are fixed and there is no noise. Radians count as dimensionless, so K and Ks are rates.

A binary state has every φ_i equal to 0 or π, modulo 2π. I read it as spins s_i = cos φ_i = ±1.

PROBLEM 1. Are all binary states equilibria, and which of them does the coupling favour?

Solution. In a binary state φ_i − φ_j is a multiple of π and 2φ_i is a multiple of 2π. Every sine vanishes, so all 2^N binary states are equilibria for any K and Ks.

For the second part I define

V = −K Σ_{i<j} J_ij cos(φ_i − φ_j) − (Ks/2) Σ_i cos(2φ_i).

Differentiation gives φ_i' = −∂V/∂φ_i, hence V' = −Σ_i (φ_i')² ≤ 0. On a binary state

V = −K Σ_{i<j} J_ij s_i s_j − N Ks/2.

The pump term is the same for all binary states, so V ranks them by the Ising energy −Σ_{i<j} J_ij s_i s_j. Positive J_ij favours equal spins, negative J_ij opposite spins.

PROBLEM 2. How does a small deviation from a binary state evolve?

Solution. I put φ_i = φ_i* + δ_i, with φ* the binary state, and keep first order in δ. Two cosines are needed:

cos(φ_i* − φ_j*) = s_i s_j and cos(2φ_i*) = 1.

Therefore

δ_i' = −K Σ_j J_ij s_i s_j (δ_i − δ_j) − 2Ks δ_i.

In matrix form

δ' = −(K L + 2Ks 1) δ, with L_ij = (Σ_k J_ik s_i s_k) δ_ij^Kr − J_ij s_i s_j,

where δ_ij^Kr is the Kronecker symbol. The pump adds the same restoring rate 2Ks to every mode, whatever the pattern s. The pattern enters through L alone.

PROBLEM 3. What pump strength makes a given binary state linearly stable?

Solution. L is real and symmetric, so it has real eigenvalues λ_m and a complete orthonormal set of eigenvectors. The amplitude of mode m evolves as exp[−(K λ_m + 2Ks) t]. All modes decay if and only if the smallest eigenvalue λ_min satisfies K λ_min + 2Ks > 0, that is

2Ks > −K λ_min.

If 2Ks < −K λ_min, at least one mode grows and the state is unstable. At equality the linear equation does not decide.

The sign of λ_min follows from the row sums. Each row of L adds up to zero, so the uniform vector (1, …, 1) has eigenvalue 0 and λ_min ≤ 0. The threshold

Ks* = −K λ_min/2

is thus never negative. Even a state with λ_min = 0 needs Ks > 0, because without the pump a common shift of all phases is not restored.

PROBLEM 4. Eight nano-constrictions form a ring with nearest-neighbour coupling J_{i,i+1} = −1. Between which limits do the thresholds of the binary states lie?

Solution. I label the bonds by b_i = J_{i,i+1} s_i s_{i+1} = −s_i s_{i+1}, with site 9 identified with site 1. A bond is satisfied (b_i = +1) when its two spins are opposite. Around the ring each spin enters twice, so the product of all b_i is (−1)⁸ = 1, and the number of unsatisfied bonds is even.

The quadratic form of L is

δᵀLδ = Σ_i b_i (δ_i − δ_{i+1})².

Changing one b_i from +1 to −1 lowers this form by 2(δ_i − δ_{i+1})² ≥ 0. By the minimum principle for eigenvalues, λ_min can then fall or stay, but not rise. The two extreme patterns therefore bound all others.

• All bonds satisfied: L is the ring Laplacian, with eigenvalues 2 − 2cos(2πm/8), m = 0, …, 7. Its smallest eigenvalue is 0, so Ks* = 0. These are the two alternating states, the Ising ground states.

• All bonds unsatisfied: L is minus the ring Laplacian. Its smallest eigenvalue is −4, reached at m = 4, so Ks* = 2·K. These are the two uniform states.

Hence 0 ≤ Ks* ≤ 2·K for every binary state, and for Ks > 2·K all 2⁸ of them are linearly stable.

PROBLEM 5. Two unsatisfied bonds sit opposite each other and cut the ring into two alternating domains of four spins. What is the threshold?

Solution. I number the sites so that the unsatisfied bonds are 4–5 and 8–1. One such state is s = (+, −, +, −, −, +, −, +).

L is unchanged by a shift of four sites and by a reflection of each domain about its centre. These two operations commute, so I can choose eigenvectors with parity p = ±1 under the shift and r = ±1 under the reflection:

δ = (u, v, rv, ru, pu, pv, prv, pru).

At site 1 the bond to site 2 has b = +1 and the bond to site 8 has b = −1:

λu = (u − v) − (u − pru) = pr u − v.

At site 2 both bonds have b = +1:

λv = (v − u) + (v − rv) = (2 − r)v − u.

This leaves four 2×2 problems:

p = −1, r = +1: λ = ±√2
p = +1, r = −1: λ = 1 ± √5
p = +1, r = +1: λ = 0, 2
p = −1, r = −1: λ = 2 ± √2

The smallest of the eight is λ_min = −√2, so

Ks* = K/√2.

The critical mode has v = (√2 − 1)u. The two domains turn in opposite directions, and the spins next to the unsatisfied bonds turn furthest.

PROBLEM 6. Which pump strengths leave the two ground states as the only linearly stable binary states of the ring? Take an assumed coupling rate K = 0.05 1/ns and an assumed pump strength Ks = 0.02 1/ns.

Solution. Every excited binary state has at least two unsatisfied bonds. If it has more, I turn all but two of them into satisfied ones. By Problem 4 this cannot lower λ_min, so it cannot raise the threshold. The lowest threshold among all excited states is therefore found among the patterns with exactly two unsatisfied bonds.

Up to rotation and reflection there are four such patterns, labelled by the size d of the smaller domain. I diagonalise the 8×8 matrix L for each. The last column is the growth rate −K λ_min − 2Ks of the fastest mode at the assumed pump strength.

d | λ_min | Ks*/K | Ks* (1/ns) | growth rate (1/ns)
1 | −2.781 | 1.390 | 0.0695 | 0.0990
2 | −1.709 | 0.8546 | 0.0427 | 0.0455
3 | −1.468 | 0.7340 | 0.0367 | 0.0334
4 | −1.414 | 0.7071 | 0.0354 | 0.0307

The threshold falls as the smaller domain grows, and d = 4 has the lowest one, the K/√2 of Problem 5. The ring thus has three ranges of pump strength:

• 0 < Ks < K/√2 = 0.0354 1/ns: the two alternating states are linearly stable, and every other binary state is unstable.

• K/√2 < Ks < 2·K = 0.100 1/ns: the two-domain states with d = 4 are stable as well, while the uniform states are still unstable.

• Ks > 2·K: every binary state is linearly stable, whatever its Ising energy.

The assumed pump strength lies in the first range. In the d = 4 state a small deviation along the critical mode grows by a factor e in

1/(K√2 − 2Ks) = 32.6 ns.

In a ground state the slowest mode is the uniform one, with λ = 0. It decays by a factor e in

1/(2Ks) = 25 ns.

For this ring, a pump in the first range makes linear stability a test of the answer: a binary state that survives small deviations is a ground state. Above 2·K that test is lost, since stability no longer distinguishes one binary pattern from another.